# Picosecond Brillouin oscillations: optical absorption mimics sound attenuation: a program that tests the result

```python
"""Picosecond Brillouin oscillations damped by optical absorption alone.

Result under test: a strain pulse moving at sound velocity v, without loss,
in a medium of index n + i*kappa gives a reflectivity oscillation whose
amplitude decays at the rate alpha*v, alpha = 4*pi*kappa/wavelength being
the INTENSITY absorption coefficient at the probe wavelength.
Also tested: first-order reflection formula, strain generated by absorption
in the medium itself, and added sound damping (strain diffusivity D).
Internal units: nm and ps. Fields vary as exp(-i*omega*t).
"""
import numpy as np
from scipy.constants import c as c_si
from scipy.linalg import solve_banded

# Rough typical values: silicon at 400 nm below a thin aluminium film
wavelength = 400.0
n_si, kappa_si = 5.6, 0.39
index_al = 0.5 + 4.9j
film = 10.0
v = 8.4                         # nm/ps, equal to km/s
v_al = 6.4
rho_si, rho_al = 2330.0, 2700.0
# Round model values
strain_peak = 1e-3
deps_dstrain = 20.0 + 10.0j
sigma0 = 6.0

k0 = 2 * np.pi / wavelength
c = c_si * 1e-3                 # nm/ps
alpha = 4 * np.pi * kappa_si / wavelength
q_b = 2 * n_si * k0
rate = alpha * v
omega_b = q_b * v
tau = 1 / rate

# Finite-difference Maxwell solver on air / film / strained silicon
h = 0.25
air_nodes = 4
z = (np.arange(int(round((film + 360) / h)) + air_nodes) - air_nodes) * h


def permittivity(kappa):
    eps_si = (n_si + 1j * kappa) ** 2
    eps = np.where(z < 0, 1.0 + 0j, np.where(z < film, index_al**2, eps_si))
    eps[np.isclose(z, 0)] = (1 + index_al**2) / 2
    eps[np.isclose(z, film)] = (index_al**2 + eps_si) / 2
    return eps


def solve_field(eps):
    """Field for unit incidence and reflection coefficient at first node."""
    phase_in = np.arccos(1 - eps[0] * (k0 * h) ** 2 / 2)
    phase_out = np.arccos(1 - eps[-1] * (k0 * h) ** 2 / 2)
    bands = np.ones((3, len(z)), dtype=complex)
    bands[1] = -2 + (k0 * h) ** 2 * eps
    bands[1, 0] += np.exp(1j * phase_in)
    bands[1, -1] += np.exp(1j * phase_out)
    rhs = np.zeros(len(z), dtype=complex)
    rhs[0] = np.exp(1j * phase_in) - np.exp(-1j * phase_in)
    field = solve_banded((1, 1), bands, rhs)
    return field, field[0] - 1


def strain_pulse(t, diffusivity):
    """Bipolar pulse centred at depth v*t in silicon, with diffusion."""
    u = z - film - v * t
    width = np.sqrt(sigma0**2 + 2 * diffusivity * t)
    shape = u * sigma0**2 / width**3 * np.exp(0.5 - u**2 / (2 * width**2))
    return strain_peak * np.where(z > film, shape, 0.0)


times = np.arange(6.0, 30.01, 0.5)


def reflectivity_trace(kappa, diffusivity):
    eps = permittivity(kappa)
    field0, r0 = solve_field(eps)
    dr = []
    for t in times:
        deps = deps_dstrain * strain_pulse(t, diffusivity)
        dr.append(solve_field(eps + deps)[1] - r0)
    dr = np.array(dr)
    return np.abs(r0 + dr) ** 2 - abs(r0) ** 2, dr, field0, r0


def decay_and_frequency(y):
    """Linear prediction for one exponentially damped cosine, rate free."""
    design = np.column_stack([y[1:-1], y[:-2]])
    a, b = np.linalg.lstsq(design, y[2:], rcond=None)[0]
    root = np.roots([1, -a, -b])[0]
    dt = times[1] - times[0]
    return -np.log(abs(root)) / dt, abs(np.angle(root)) / dt


dR, dr, field0, r0 = reflectivity_trace(kappa_si, 0.0)
rate_num, omega_num = decay_and_frequency(dR)
assert abs(rate_num / rate - 1) < 1e-3
assert abs(omega_num / omega_b - 1) < 1e-3

# First-order reflection formula against the full solution
born = np.array([0.5j * k0 * h * np.sum(
    deps_dstrain * strain_pulse(t, 0.0) * field0**2) for t in times])
born_error = np.max(np.abs(born / dr - 1))
assert born_error < 3e-3

# Control: same strain pulse, transparent medium
rate_clear, _ = decay_and_frequency(reflectivity_trace(0.0, 0.0)[0])
assert abs(rate_clear) < 2e-3 * rate

# Control: deliberately strong sound damping added
D_test = 3.0
rate_both, omega_both = decay_and_frequency(
    reflectivity_trace(kappa_si, D_test)[0])
rate_both_law = rate + D_test * (q_b**2 - alpha**2)
omega_both_law = omega_b - 2 * D_test * q_b * alpha
assert abs(rate_both / rate_both_law - 1) < 1e-3
assert abs(omega_both / omega_both_law - 1) < 1e-3

# Lossless elastic line, free surface, pump absorbed over depth 1/alpha
zeta = 1 / alpha
depth = np.arange(int(1500 / h) + 1) * h
thermal = np.exp(-depth / zeta)
stress = -thermal.copy()        # stress / modulus, per unit thermal strain
stress[0] = 0.0
velocity = 0.5 * np.diff(stress)
s, a = 2j * k0 * (n_si + 1j * kappa_si), 1 / zeta
probe = np.exp(s * depth)
weights = np.full(len(depth), h)
weights[[0, -1]] = h / 2
line_errors, steps = [], {}
marks = {int(round(v * t / h)): t for t in (10.0, 30.0)}
for m in range(1, max(marks) + 1):
    stress[1:-1] += np.diff(velocity)
    if m % 24 == 0:
        x = v * (m * h / v)
        numeric = np.sum(weights * (stress + thermal) * probe)
        law = (1 / (a - s) - a * np.exp(-a * x) / (a**2 - s**2)
               - s * np.exp(s * x) / (a**2 - s**2))
        line_errors.append(abs(numeric - law) * abs(a - s))
    if m in marks:
        steps[marks[m]] = abs(stress[m + 1] - stress[m - 1])
    velocity += np.diff(stress)
assert max(line_errors) < 2e-3
assert abs(steps[30.0] / steps[10.0] - 1) < 3e-3

# Largest damping of a sound wave of real frequency in a local model with
# a single phonon relaxation time, whatever that time is. Phonon transport is
# left out, so this is no strict bound for silicon.
heat_capacity, temperature, gamma_spread = 1.66e6, 300.0, 1.0
modulus = rho_si * (v * 1e3) ** 2
relax = heat_capacity * temperature * gamma_spread**2 / modulus
x = np.logspace(-2, 2, 4001)    # omega * relaxation time
complex_modulus = 1 + relax * (-1j * x) / (1 - 1j * x)
sound_rate_num = np.max(np.imag(omega_b / np.sqrt(complex_modulus)))
sound_rate = omega_b * relax / 4
assert abs(sound_rate_num / sound_rate - 1) < 0.01

# Finite probe pulse: overlap of surface and scattered pulses at t = tau
pulse_fwhm, group_index = 0.1, 19.0
sigma_t = pulse_fwhm / np.sqrt(8 * np.log(2))
delay = 2 * group_index * v * tau / c
tt = np.linspace(-0.6, 0.6, 6001)
envelope = np.exp(-tt**2 / (4 * sigma_t**2))
shifted = np.exp(-(tt - delay) ** 2 / (4 * sigma_t**2))
overlap = np.sum(envelope * shifted) / np.sum(envelope**2)
assert abs(overlap - np.exp(-delay**2 / (8 * sigma_t**2))) < 1e-6

# Remaining sizes
z_al, z_si = rho_al * v_al, rho_si * v
echo = (z_al - z_si) / (z_al + z_si)
ring_rate = -np.log(abs(echo)) * v_al / (2 * film)
kappa_slope = -0.014            # per nm, rough
heating, absorption_scale = 10.0, 400.0   # K, rough
spot = 5000.0
optical_range = np.pi * spot**2 * n_si / wavelength
acoustic_range = np.pi * spot**2 / (2 * np.pi / q_b)
i10, i20 = (int(np.argmin(abs(times - t))) for t in (10.0, 20.0))

print(f"Probe wavelength: {wavelength:.0f} nm")
print(f"Silicon index n, kappa (rough): {n_si}, {kappa_si}")
print(f"Aluminium index (rough): {index_al.real} + {index_al.imag}i")
print(f"Aluminium thickness: {film:.0f} nm")
print(f"Sound velocity Si, Al (rough): {v}, {v_al} km/s")
print(f"Density Si, Al (rough): {rho_si:.0f}, {rho_al:.0f} kg/m3")
print(f"Peak strain, pulse width parameter: {strain_peak}, {sigma0} nm")
print(f"Model d(eps)/d(strain): {deps_dstrain}")
print(f"Absorption coefficient alpha: {alpha:.5f} 1/nm")
print(f"Absorption coefficient alpha: {alpha*1e7:.3e} 1/cm")
print(f"Brillouin wavenumber 2 n k0: {q_b:.4f} 1/nm")
print(f"Strain wavelength probed: {2*np.pi/q_b:.2f} nm")
print(f"Brillouin frequency: {omega_b/(2*np.pi)*1e3:.1f} GHz")
print(f"Angular frequency, formula: {omega_b:.4f} rad/ps")
print(f"Angular frequency, Maxwell solution: {omega_num:.4f} rad/ps")
print(f"Decay rate alpha*v: {rate:.5f} 1/ps")
print(f"Decay rate, Maxwell solution: {rate_num:.5f} 1/ps")
print(f"Decay time 1/(alpha*v): {tau:.2f} ps")
print(f"False sound attenuation length v*tau: {v*tau:.1f} nm")
print(f"Periods in one decay time: {omega_b*tau/(2*np.pi):.2f}")
print(f"kappa/n: {kappa_si/n_si:.5f}")
print(f"Rate/angular frequency, Maxwell: {rate_num/omega_num:.5f}")
print(f"Unstrained reflectivity: {abs(r0)**2:.4f}")
for i in (i10, i20):
    amp = 2 * abs(r0) * abs(dr[i]) / abs(r0) ** 2
    print(f"Amplitude of dR/R at {times[i]:.0f} ps: {amp:.3e}")
print(f"Amplitude ratio 20 ps/10 ps: {abs(dr[i20]/dr[i10]):.4f}")
print(f"exp(-alpha*v*10 ps): {np.exp(-rate*10):.4f}")
print(f"Largest error of first-order formula: {born_error:.1e}")
print(f"Decay rate with kappa = 0: {rate_clear:.1e} 1/ps")
print(f"Added test diffusivity D: {D_test} nm2/ps")
print(f"Rate with D, Maxwell: {rate_both:.5f} 1/ps")
print(f"Rate with D, formula: {rate_both_law:.5f} 1/ps")
print(f"Rate with D, plain sum: {rate + D_test*q_b**2:.5f} 1/ps")
print(f"Angular frequency with D, Maxwell: {omega_both:.4f} rad/ps")
print(f"Angular frequency with D, formula: {omega_both_law:.4f} rad/ps")
print(f"Pump depth in elastic simulation: {zeta:.1f} nm")
print(f"Largest relative error of S(t): {max(line_errors):.1e}")
print(f"Step of stress/modulus at 10, 30 ps: {steps[10.0]:.4f}, {steps[30.0]:.4f}")
print(f"Heat capacity (rough): {heat_capacity:.2e} J/(m3 K)")
print(f"Temperature, Grueneisen spread: {temperature:.0f} K, {gamma_spread}")
print(f"Relative modulus step: {relax:.2e}")
print(f"Largest relaxation damping: {sound_rate:.2e} 1/ps")
print(f"Its share of alpha*v: {100*sound_rate/rate:.2f} %")
print(f"Its sound attenuation length: {v/sound_rate/1000:.1f} um")
print(f"Probe duration, group index: {pulse_fwhm*1e3:.0f} fs, {group_index}")
print(f"Delay of scattered pulse at tau: {delay*1e3:.2f} fs")
print(f"Amplitude lost by pulse delay: {100*(1-overlap):.2f} %")
print(f"Film acoustic echo coefficient: {echo:.3f}")
print(f"Film ringing decay rate: {ring_rate:.2f} 1/ps")
print(f"Slope of kappa (rough): {kappa_slope} 1/nm")
print(f"Change of kappa per +1 nm: {100*kappa_slope/kappa_si:.1f} %")
print(f"Heating, absorption e-fold: {heating:.0f}, {absorption_scale:.0f} K")
print(f"Change of alpha by heating: {100*np.expm1(heating/absorption_scale):.1f} %")
print(f"Spot radius: {spot/1000:.0f} um")
print(f"Optical diffraction length: {optical_range*1e-6:.2f} mm")
print(f"Acoustic diffraction length: {acoustic_range*1e-6:.2f} mm")
print("OK")
```

Printed output:

```
Probe wavelength: 400 nm
Silicon index n, kappa (rough): 5.6, 0.39
Aluminium index (rough): 0.5 + 4.9i
Aluminium thickness: 10 nm
Sound velocity Si, Al (rough): 8.4, 6.4 km/s
Density Si, Al (rough): 2330, 2700 kg/m3
Peak strain, pulse width parameter: 0.001, 6.0 nm
Model d(eps)/d(strain): (20+10j)
Absorption coefficient alpha: 0.01225 1/nm
Absorption coefficient alpha: 1.225e+05 1/cm
Brillouin wavenumber 2 n k0: 0.1759 1/nm
Strain wavelength probed: 35.71 nm
Brillouin frequency: 235.2 GHz
Angular frequency, formula: 1.4778 rad/ps
Angular frequency, Maxwell solution: 1.4779 rad/ps
Decay rate alpha*v: 0.10292 1/ps
Decay rate, Maxwell solution: 0.10296 1/ps
Decay time 1/(alpha*v): 9.72 ps
False sound attenuation length v*tau: 81.6 nm
Periods in one decay time: 2.29
kappa/n: 0.06964
Rate/angular frequency, Maxwell: 0.06967
Unstrained reflectivity: 0.7343
Amplitude of dR/R at 10 ps: 8.582e-05
Amplitude of dR/R at 20 ps: 3.066e-05
Amplitude ratio 20 ps/10 ps: 0.3573
exp(-alpha*v*10 ps): 0.3573
Largest error of first-order formula: 4.7e-04
Decay rate with kappa = 0: 2.7e-05 1/ps
Added test diffusivity D: 3.0 nm2/ps
Rate with D, Maxwell: 0.19536 1/ps
Rate with D, formula: 0.19532 1/ps
Rate with D, plain sum: 0.19577 1/ps
Angular frequency with D, Maxwell: 1.4650 rad/ps
Angular frequency with D, formula: 1.4649 rad/ps
Pump depth in elastic simulation: 81.6 nm
Largest relative error of S(t): 2.9e-04
Step of stress/modulus at 10, 30 ps: 0.9966, 0.9969
Heat capacity (rough): 1.66e+06 J/(m3 K)
Temperature, Grueneisen spread: 300 K, 1.0
Relative modulus step: 3.03e-03
Largest relaxation damping: 1.12e-03 1/ps
Its share of alpha*v: 1.09 %
Its sound attenuation length: 7.5 um
Probe duration, group index: 100 fs, 19.0
Delay of scattered pulse at tau: 10.35 fs
Amplitude lost by pulse delay: 0.74 %
Film acoustic echo coefficient: -0.062
Film ringing decay rate: 0.89 1/ps
Slope of kappa (rough): -0.014 1/nm
Change of kappa per +1 nm: -3.6 %
Heating, absorption e-fold: 10, 400 K
Change of alpha by heating: 2.5 %
Spot radius: 5 um
Optical diffraction length: 1.10 mm
Acoustic diffraction length: 2.20 mm
OK
```
